# Band step from the interface charges of an InGaN back barrier

## The problem

A gallium-polar GaN transistor is built, from the surface downwards, of a barrier layer, a GaN channel holding a two-dimensional electron gas, a 1 nm InGaN layer called the back barrier, and a thick GaN buffer. The InGaN is compressed to fit the GaN lattice. Relative to the GaN around it, it then has an extra electric polarization pointing towards the surface. This leaves bound charges of equal size and opposite sign, 0.016 C/m² in magnitude, on its two interfaces. Take the relative permittivity as 9 everywhere.

1. Which interface is positive?
2. Find the field that the two charge sheets produce between them and outside them.
3. Show that the sheets raise the conduction band of the buffer, relative to the channel, by about 0.20 eV.
4. InGaN has a lower conduction-band edge than GaN even without any field. Does this change the answer to question 3?
5. Suppose that the potential is held fixed at the electron gas, 10 nm above the InGaN, and at a plane 1000 nm below the InGaN. How much of the rise is left just below the InGaN, and how much halfway down the buffer?
6. What does the rise do to electrons that might enter the buffer?

Throughout, "raise" compares two structures that differ by the pair of charge sheets alone. All other fixed charges are the same in both.

## Hints

**Question 1.** Bound charge appears where polarization changes. On the face of a polarized body, its density is the component of the polarization along the outward normal.

**Question 2.** Treat each sheet as infinitely wide and apply Gauss's law to a flat box that encloses a piece of it. Then add the two fields in each of the three regions, with attention to direction.

**Question 3.** A field points from high to low electric potential. An electron has negative charge, so its potential energy changes in the opposite sense to the potential.

**Question 4.** Follow the band edge from GaN, through InGaN, and back into GaN.

**Question 5.** Poisson's equation is linear, so the change caused by the sheets can be found separately from everything else. This change must vanish at both held planes. Away from the sheets it has no charge of its own; what shape must it have there?

**Question 6.** Compare the density of a dilute electron population before and after its band edge is shifted at a fixed Fermi level. Then ask how a wave behaves where its energy lies below the band edge.

## Full solution

### 1. The sign of the charges

Let \(x\) point from the channel into the buffer, that is, downwards. The extra polarization of the InGaN has magnitude \(\sigma=0.016\) C/m² and points upwards, along \(-x\).

At the upper face the outward normal also points upwards. The bound charge is therefore \(+\sigma\). At the lower face the outward normal points downwards, against the polarization, and the charge is \(-\sigma\). The channel side is positive and the buffer side negative.

The polarization that GaN itself possesses does not enter. It is the same above and below the InGaN, and only the difference between the materials leaves charge at these interfaces.

### 2. The field

Write \(\varepsilon=\varepsilon_0\varepsilon_r\). By symmetry, the field of one wide sheet is perpendicular to it and equally strong on both sides. A flat box of face area \(A\) around a piece of the positive sheet encloses the charge \(\sigma A\). Field lines leave through two faces, so Gauss's law gives

\[
2\varepsilon E_1A=\sigma A,\qquad E_1=\frac{\sigma}{2\varepsilon}.
\]

This field points away from the positive sheet. The field of the negative sheet has the same strength and points towards that sheet. Taking components along \(x\):

- above both sheets, \(-E_1+E_1=0\);
- between them, \(+E_1+E_1=\sigma/\varepsilon\);
- below both sheets, \(+E_1-E_1=0\).

The pair therefore produces a field only inside the InGaN,

\[
E=\frac{\sigma}{\varepsilon_0\varepsilon_r},
\]

and it points into the buffer. With the given numbers,

\[
E=\frac{0.016\ \text{C/m}^2}{9\times 8.854\times10^{-12}\ \text{F/m}}
=2.01\times10^{8}\ \text{V/m}=2.01\ \text{MV/cm}.
\]

Other charges in the transistor produce fields of their own. These add to \(E\), but they are present with and without the pair and so drop out of the comparison.

### 3. The step in the conduction band

The electric potential \(\phi\) obeys \(E=-d\phi/dx\). Across the thickness \(d\) the field is uniform, so

\[
\phi_{\text{buffer}}-\phi_{\text{channel}}=-\int_0^d E\,dx=-Ed .
\]

The potential energy of an electron is \(U=-e\phi\), with \(e>0\). The two minus signs combine:

\[
\Delta U=U_{\text{buffer}}-U_{\text{channel}}=+eEd=\frac{e\sigma d}{\varepsilon_0\varepsilon_r}.
\]

The conduction band follows the electron's potential energy, so the buffer is raised. Inserting the thickness,

\[
\frac{\Delta U}{e}=(2.008\times10^{8}\ \text{V/m})(1.0\times10^{-9}\ \text{m})=0.2008\ \text{V},
\qquad \Delta U\approx0.20\ \text{eV},
\]

as was to be shown.

The step is proportional to the charge and to the thickness, and inversely proportional to the permittivity. It vanishes as \(d\to0\) at fixed \(\sigma\), because the two sheets then coincide and cancel.

The assumption of wide sheets can be examined by replacing them with discs of radius \(R\). A ring of radius \(s\) and width \(ds\) carries the charge \(2\pi s\sigma\,ds\), and all of it lies at the distance \(\sqrt{s^2+z^2}\) from a point on the axis at height \(z\). The positive disc alone gives

\[
\phi_+(z)=\frac{\sigma}{2\varepsilon}\int_0^R\frac{s\,ds}{\sqrt{s^2+z^2}}
=\frac{\sigma}{2\varepsilon}\left(\sqrt{R^2+z^2}-|z|\right).
\]

Between the centres of the discs, its potential falls by \(\phi_+(0)-\phi_+(d)\). The negative disc contributes an equal fall, so the total is

\[
\frac{\sigma}{\varepsilon}\left(R+d-\sqrt{R^2+d^2}\right)
\approx\frac{\sigma d}{\varepsilon}\left(1-\frac{d}{2R}\right)\qquad(d\ll R),
\]

where \(\sqrt{R^2+d^2}\approx R+d^2/2R\) was used. For \(R=1000\) nm the reduction is one part in 2000. Numerical summation over the rings gives 0.2007 eV, in agreement. For sheets much wider than their separation, this face-to-face step therefore holds well at the centre. Near the rim, at distances comparable with the separation, it is smaller.

### 4. The band offsets

Let the conduction-band edge of InGaN lie an energy \(\Delta_c\) below that of GaN at the same electric potential. Going downwards, the edge drops by \(\Delta_c\) at the upper interface, climbs by \(\Delta U\) through the layer, and rises by \(\Delta_c\) at the lower interface. The net change from GaN to GaN is

\[
-\Delta_c+\Delta U+\Delta_c=\Delta U .
\]

The offset cancels because the material is the same on both sides. It does leave a narrow notch in the band at the InGaN, whose effect on electrons is considered below.

The obstacle to electrons is thus the raised buffer behind the InGaN. The thin layer is the source of the step, and the name "back barrier" should be read in that sense.

### 5. The rise between two held planes

Place \(x=0\) at the electron gas. Let \(a=10\) nm be its distance from the InGaN, \(L=1000\) nm the buffer thickness down to the held plane, and

\[
W=a+d+L=1011\ \text{nm}
\]

the total distance. Let \(u(x)\) be the change in electron energy due to the pair. Both potentials are held, so \(u(0)=u(W)=0\).

Poisson's equation is \(\varepsilon\,\phi''=-\rho\). With \(u=-e\phi\) for the change, it becomes \(\varepsilon u''=e\rho\), where \(\rho\) is the charge of the two sheets alone. Away from the sheets \(u''=0\), so \(u\) is a straight line in each region. At the positive sheet its slope increases by \(e\sigma/\varepsilon=\Delta U/d\); at the negative sheet it decreases by the same amount. If the slope in the channel is \(g\), the three slopes are

\[
g,\qquad g+\frac{\Delta U}{d},\qquad g .
\]

The total change from one held plane to the other must be zero:

\[
ga+\left(g+\frac{\Delta U}{d}\right)d+gL=0
\quad\Longrightarrow\quad gW+\Delta U=0
\quad\Longrightarrow\quad g=-\frac{\Delta U}{W}.
\]

At a point below the InGaN, \(u\) is the sum of the uniform slope and the full step:

\[
u(x)=gx+\Delta U=\Delta U\left(1-\frac{x}{W}\right),\qquad a+d\le x\le W .
\]

Just below the InGaN, \(x=11\) nm and

\[
u=0.2008\left(1-\frac{11}{1011}\right)\text{eV}=0.1986\ \text{eV}.
\]

Halfway down the buffer, \(x=511\) nm and \(u=0.0993\) eV. A solution of Poisson's equation on a grid with the same charges and held planes gives both values.

The statement "the buffer is raised by 0.20 eV" is therefore accurate close to the InGaN when the held plane is far away. It does not describe the whole buffer: the rise falls linearly to zero at the held plane. In the limit \(W\to\infty\), at fixed \(x\), the full step of question 3 returns.

If the charges were exchanged, every sign in \(u\) would reverse. The band just below the InGaN would then be lowered by 0.1986 eV, and the layer would draw electrons towards the buffer. The order of the charges matters as much as their size.

Holding the potential at the electron gas requires its charge to adjust. The electric field just below the gas changes by

\[
\delta E=-\frac{d\phi}{dx}=\frac{1}{e}\frac{du}{dx}=-\frac{\Delta U}{eW}.
\]

If the potentials above the gas are also held, the field above it does not change. Gauss's law then gives a change \(\varepsilon\,\delta E\) in the sheet charge of the gas. Each electron carries \(-e\), so the electron density changes by

\[
\delta n=-\frac{\varepsilon\,\delta E}{e}=+\frac{\varepsilon\,\Delta U}{e^2W}=9.9\times10^{9}\ \text{cm}^{-2}.
\]

Gas densities in such transistors are roughly \(10^{13}\) cm⁻², so this is an increase of about one part in a thousand. In this model the pair of charges leaves the density of the gas nearly untouched. Because the gas is treated as a thin sheet, the model does not show how far its electrons spread towards the buffer.

### 6. The effect on electrons

For a dilute, non-degenerate electron population in equilibrium, the density is proportional to \(\exp[-(E_c-E_F)/kT]\), where \(E_c\) is the band edge, \(E_F\) the Fermi level and \(T\) the temperature. Raising \(E_c\) by \(\Delta U\) at fixed \(E_F\) and \(T\) multiplies the density by

\[
\exp\left(-\frac{\Delta U}{kT}\right).
\]

At 300 K, \(kT=25.9\) meV and the factor is \(4.2\times10^{-4}\). At 425 K, a plausible temperature for a hot channel, \(kT=36.6\) meV and the factor is \(4.2\times10^{-3}\). The suppression is ten times weaker in the hot device, although the step is the same. These factors apply from about 5 nm below the InGaN, where nearly the full step is still present if the held plane is far away. Closer to the layer, electron waves from the channel reach into the buffer and the reduction is weaker: at 300 K, the density 1 nm below the InGaN is still roughly 1 % of its value without the step. They are ratios of equilibrium densities and do not by themselves give the leakage current under a large drain voltage.

An electron can also penetrate the buffer as a decaying wave. Suppose that its energy equals the channel band edge just above the InGaN. In the buffer it then lies \(\Delta U\) below the band edge. For effective mass \(m\), the Schrödinger equation there is

\[
-\frac{\hbar^2}{2m}\psi''+\Delta U\,\psi=0
\quad\Longrightarrow\quad
\psi''=\kappa^2\psi,\qquad \kappa=\frac{\sqrt{2m\Delta U}}{\hbar}.
\]

The solution that stays finite deep in the buffer is \(\psi\propto e^{-\kappa x}\). With a mass of roughly 0.2 free-electron masses, \(1/\kappa=0.97\) nm. Inside the InGaN the band edge lies lower than in the buffer, so the wave decays more slowly there or not at all. A layer only 1 nm thick therefore could not stop electrons by itself. The raised region behind it is hundreds of nanometres thick, and there the wave dies out.

### How far the number can be trusted

The example resembles GaN radio-frequency transistors with a back barrier of roughly 10 % indium. Its charge, 1.6 µC/cm² or \(1.0\times10^{13}\) elementary charges per cm², is a plausible size for such a layer. The step is proportional to both the charge and the thickness, so an error in either carries over in full. The thickness shows how large the effect can be. One atomic monolayer is roughly 0.26 nm, and adding or removing one changes the step by

\[
(2.01\times10^8\ \text{V/m})(0.26\times10^{-9}\ \text{m})=0.052\ \text{V},
\]

that is, by 0.05 eV, or 26 % of the calculated step. Taking the permittivity as 10 instead of 9 lowers the step to 0.18 eV. The second decimal in "0.20 eV" is thus a result of the stated inputs, not a prediction of that accuracy for a given wafer.

The field is about 0.67 of a rough GaN breakdown field of 3 MV/cm. That comparison alone would suggest little margin, but the field extends over only 1 nm. An electron crossing the layer gains or loses about 0.2 eV from it, far less than the gap of roughly 3.4 eV in GaN. The gap of InGaN with 10 % indium is somewhat smaller, but still many times 0.2 eV. This field by itself therefore cannot give an electron enough energy to create an electron–hole pair.

The calculation also assumes that no electrons collect in the notch. If they did, their negative charge would partly offset the positive sheet. The lowest electron state was computed for a flat channel band 60 nm wide, closed by a hard wall on its far side, with the notch and the raised buffer on the other. Energies are measured from the channel band edge:

- For a band offset of 0.2 eV the lowest state is at +0.40 meV. No state lies below the channel edge in this box.
- For an offset of 0.3 eV it is at −10.6 meV, so the notch does bind a state, though by less than \(kT\) at room temperature.

The box is wider than the 10 nm between the electron gas and the InGaN in question 5. Shortening it to 10 nm moves the two levels to +7.3 and −10.3 meV, so again only the larger offset binds a state. Both offsets are rough values. Whether a bound state is occupied depends on the Fermi level. If the channel band edge at the InGaN lies many \(kT\) above the Fermi level, so does this shallow state, and it is nearly empty. If the edge lies close to the Fermi level, the notch can fill, and the charge must be calculated together with the potential.

## Variation 1: a thinner buffer

**Question.** The lower held plane is moved up to 100 nm below the InGaN. Everything else is unchanged. What is the rise just below the InGaN?

**Solution.** The total distance is now \(W=10+1+100=111\) nm. The formula of question 5 gives

\[
u=0.2008\left(1-\frac{11}{111}\right)\text{eV}=0.1809\ \text{eV}.
\]

The loss relative to the full step is \(11/111\), or about 10 %, compared with about 1 % for the thick buffer. The charges on the InGaN have not changed; more of their effect now appears as a slope in the surrounding GaN.

This case also gives a rough picture of a buffer whose traps exchange charge and hold the potential about 100 nm below the InGaN. A real distribution of traps would bend the band gradually, and its effect would require their density and energies. As the held plane approaches the InGaN, \(L\to0\), the rise at the lower face tends to zero, because that face is then itself held.

## Variation 2: blurred interfaces

**Question.** Indium does not stop abruptly at an interface. Suppose that each charge sheet is spread symmetrically about its original position, with its total charge unchanged. Does the step between the regions outside the charge change?

**Solution.** Consider the pair alone, without held planes, so that its field vanishes on both sides. Let \(Q(x)\) be the charge per area above the point \(x\):

\[
Q(x)=\int_{-\infty}^{x}\rho(x')\,dx' .
\]

Gauss's law gives \(E(x)=Q(x)/\varepsilon\). The energy step is the integral of \(eE\), which can be integrated by parts using \(dQ/dx=\rho\):

\[
\Delta U=\frac{e}{\varepsilon}\int Q\,dx
=\frac{e}{\varepsilon}\Big[xQ\Big]-\frac{e}{\varepsilon}\int x\rho\,dx
=-\frac{e}{\varepsilon}\int x\rho\,dx .
\]

The bracket vanishes because \(Q=0\) on both sides of the neutral pair. What remains depends on the total charges and their mean positions. For means at \(a\) and \(a+d\),

\[
-\int x\rho\,dx=-\left[\sigma a-\sigma(a+d)\right]=\sigma d ,
\]

which is the result for sharp sheets. Symmetric blurring moves neither mean, so the step is unchanged, although the peak field may be lower.

A numerical case shows the same with held planes. Both sheets were spread as Gaussians of standard deviation 0.25 nm, with the 1000 nm buffer. At 3 nm below the lower interface, outside nearly all of the spread charge, the rise differed from that of sharp sheets by less than \(10^{-5}\) eV.

An asymmetric profile is different. If it moves the mean positions of the charges apart or together, \(d\) must be replaced by their new separation. A shift of one monolayer again costs or gains about 0.05 eV. For this step, the distance between the centres of charge matters more than the sharpness of the interfaces.

## Computed results

```
sheet charge: 0.016 C/m2 = 1.6 uC/cm2
sheet charge / e: 9.986e+12 per cm2
InGaN thickness: 1.0 nm; relative permittivity: 9
vacuum permittivity: 8.8542e-12 F/m
field in layer: 2.0078e+08 V/m = 2.01 MV/cm
conduction-band step: 0.2008 eV
step from Coulomb sum, disc radius 1000 nm: 0.2007 eV
electron gas to InGaN: 10 nm
lift just below InGaN, buffer 1000 nm: 0.1986 eV
lift just below InGaN, buffer 100 nm: 0.1809 eV
lift halfway down the thick buffer: 0.0993 eV
lift with reversed charges, thick buffer: -0.1986 eV
interface blur (standard deviation): 0.25 nm
size of lift change from blur: below 1e-5 eV: True
electron-gas density increase: 9.88e+09 per cm2
monolayer thickness (rough): 0.26 nm
step change per monolayer: 0.052 eV
step if relative permittivity is 10: 0.181 eV
GaN breakdown field (rough): 3 MV/cm
field / breakdown field: 0.67
GaN gap (rough): 3.4 eV
electron mass (rough): 0.2 free-electron masses
wave decay length in raised buffer: 0.97 nm
kT at 300 K: 25.9 meV; at 425 K: 36.6 meV
buffer electron factor at 300 K: 4.2e-04
buffer electron factor at 425 K: 4.2e-03
lowest state, band offset 0.2 eV: 0.40 meV (mesh shift 0.000 meV)
lowest state, band offset 0.3 eV: -10.62 meV (mesh shift 0.020 meV)
lowest state of a hard-walled 60 nm box: 0.52 meV
```
